# Choosing Window and Sampling for an Exponential Lifetime from Fourier Coefficients: a numerical check

```python
# Result under test: for f(t) = A exp(-t/tau) + B on one full period P,
# tau = b1/(omega*a1), omega = 2 pi/P, independent of A and B, where
# a1, b1 are the first cosine and sine coefficients of f on the window.
# For N samples: q = r/(sin(theta) + r cos(theta)), theta = 2 pi/N,
# r = b1/a1, and tau = -(P/N)/log(q), without discretization error.
# Example: electron emission from the platinum acceptor in n-type silicon.
# Internal units: SI for semiconductor physics, ms and pF for transients.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

kB, qe, hbar, me = const.k, const.e, const.hbar, const.m_e
nodes, weights = np.polynomial.legendre.leggauss(80)


def window_coefficients(signal, period, harmonic=1):
    """Cosine and sine coefficients by Gauss-Legendre quadrature."""
    t = period * (nodes + 1) / 2
    phase = np.exp(2j * np.pi * harmonic * t / period)
    c = np.sum(weights * signal(t) * phase)
    return c.real, c.imag


def window_lifetime(signal, period, harmonic=1):
    a, b = window_coefficients(signal, period, harmonic)
    return b * period / (2 * np.pi * harmonic * a)


def sample_coefficients(samples):
    """Cosine and sine coefficients by explicit sums over samples."""
    n = samples.shape[-1]
    c = samples @ np.exp(2j * np.pi * np.arange(n) / n) * 2 / n
    return c.real, c.imag


def sample_lifetime(samples, period):
    n = samples.shape[-1]
    theta = 2 * np.pi / n
    a, b = sample_coefficients(samples)
    r = b / a
    q = r / (np.sin(theta) + r * np.cos(theta))
    return -(period / n) / np.log(q)


def mean_rate(amplitudes, rates, period, harmonic):
    """Predicted apparent rate of a sum of exponentials."""
    amplitudes, rates = np.array(amplitudes), np.array(rates)
    w = amplitudes * (1 - np.exp(-rates * period))
    w = w / (rates**2 + (2 * np.pi * harmonic / period)**2)
    return np.sum(w * rates) / np.sum(w)


# Independence from amplitude, sign, baseline and delay, many lifetimes
worst_window = worst_sample = 0.0
for tau_try in (0.05, 0.2, 1.0, 5.0):
    for amp in (1.0, -0.3, 50.0):
        for base in (0.0, 7.0, -100.0):
            def trial(t):
                return amp * np.exp(-(t + 0.02) / tau_try) + base
            for harmonic in (1, 2):
                err = abs(window_lifetime(trial, 1.0, harmonic)
                          / tau_try - 1)
                worst_window = max(worst_window, err)
            for n in (3, 4, 7, 500):
                err = abs(sample_lifetime(trial(np.arange(n) / n), 1.0)
                          / tau_try - 1)
                worst_sample = max(worst_sample, err)
# Tolerance: rounding of a baseline far larger than the coefficients
assert worst_window < 1e-7 and worst_sample < 1e-7

# Platinum acceptor in silicon: rough typical material parameters
temperature = 120.0
depth_eV, cross_cm2 = 0.23, 5e-15
mass_dos, mass_velocity, mass_tunnel = 1.08, 0.26, 0.19
permittivity = 11.7 * const.epsilon_0
donor_depth_eV, breakdown_MVcm = 0.045, 0.2
# Chosen device and measurement parameters
donors_cm3, traps_cm3, voltage, area_cm2 = 1e14, 2e12, 5.0, 0.02
period, count, noise_pF = 50.0, 500, 1e-3


def band_density(T):
    return 2 * (mass_dos * me * kB * T / (2 * np.pi * hbar**2))**1.5


def thermal_speed(T):
    return np.sqrt(3 * kB * T / (mass_velocity * me))


def emission_rate(T):
    return (cross_cm2 * 1e-4 * thermal_speed(T) * band_density(T)
            * np.exp(-depth_eV * qe / (kB * T)))


kT_eV = kB * temperature / qe
Nc = band_density(temperature)
rate = emission_rate(temperature)
tau = 1e3 / rate
fermi_depth = kT_eV * np.log(Nc / (donors_cm3 * 1e6))

# Detailed balance with the electron density integrated over the band
eta = -fermi_depth / kT_eV
band_integral = quad(lambda s: 2 * s**2 / (np.exp(s**2 - eta) + 1),
                     0, 7)[0]
electrons = ((2 * mass_dos * me * kB * temperature)**1.5
             / (2 * np.pi**2 * hbar**3) * band_integral)
filled = 1 / (1 + np.exp((fermi_depth - depth_eV) / kT_eV))
capture = (cross_cm2 * 1e-4 * thermal_speed(temperature) * electrons
           * (1 - filled))
assert abs(capture / (rate * filled) - 1) < 1e-4

# Temperature sensitivity against finite differences
step = 1e-3
slope = -(np.log(emission_rate(temperature + step))
          - np.log(emission_rate(temperature - step))) / (2 * step)
slope_formula = -(2 + depth_eV / kT_eV) / temperature
assert abs(slope / slope_formula - 1) < 1e-6
temperature_bias = rate / emission_rate(temperature + 0.1) - 1

# Junction and its capacitance transient
width = np.sqrt(2 * permittivity * voltage / (qe * donors_cm3 * 1e6))
field = 2 * voltage / width
C0 = permittivity * area_cm2 * 1e-4 / width * 1e12
u = traps_cm3 / donors_cm3
amplitude = -C0 * u / 2
omega = 2 * np.pi / period
dt = period / count
time = np.arange(count) * dt
decay = np.exp(-time / tau)
a1, b1 = sample_coefficients(C0 + amplitude * decay)
ratio = b1 / a1
tau_found = sample_lifetime(C0 + amplitude * decay, period)
assert abs(tau_found / tau - 1) < 1e-9
tau_ratio = ratio / omega
sampling_bias = tau_ratio / tau - 1
sampling_formula = -dt / 2 * (1 / tau + omega**2 * tau)
# Tolerance: next order in the sampling interval
assert abs(sampling_bias / sampling_formula - 1) < 0.05

cases = [(amplitude, 0.0), (10 * amplitude, C0), (-amplitude, 4 * C0)]
case_lifetimes = [sample_lifetime(A * decay + B, period)
                  for A, B in cases]
assert np.allclose(case_lifetimes, tau, rtol=1e-9, atol=0)

# Recovery of amplitude and baseline from the continuous coefficients


def linear_signal(t):
    return C0 + amplitude * np.exp(-t / tau)


aw, bw = window_coefficients(linear_signal, period)
tau_w = bw / (omega * aw)
loss = 1 - np.exp(-period / tau_w)
A_found = aw * period * (1 + (omega * tau_w)**2) / (2 * tau_w * loss)
mean_signal = quad(linear_signal, 0, period)[0] / period
B_found = mean_signal - A_found * tau_w / period * loss
assert abs(A_found / amplitude - 1) < 1e-8
assert abs(B_found / C0 - 1) < 1e-10

# Counting the endpoint as an extra sample destroys baseline rejection
k_extra = np.arange(count + 1)
phase_extra = np.exp(2j * np.pi * k_extra / count)
extra_lifetimes = []
for base in (0.0, C0):
    c = np.sum((base + amplitude * np.exp(-k_extra * dt / tau))
               * phase_extra)
    extra_lifetimes.append(c.imag / c.real / omega)
assert abs(extra_lifetimes[0] / tau - 1) < 0.05
assert extra_lifetimes[1] < 0

# Linear drift of 1 fF over the window
drift = 1e-3 / period
drift_bias = window_lifetime(lambda t: linear_signal(t) + drift * t,
                             period) / tau - 1
assert abs(drift_bias / (-drift * period / (np.pi * bw)) - 1) < 1e-6

# A second trap: three times faster, one fifth of the amplitude
mix_amp, mix_rate = [1.0, 0.2], [1 / tau, 3 / tau]
mix = []
for harmonic in (1, 2):
    value = window_lifetime(
        lambda t: sum(A * np.exp(-g * t)
                      for A, g in zip(mix_amp, mix_rate)),
        period, harmonic)
    assert abs(value * mean_rate(mix_amp, mix_rate, period, harmonic)
               - 1) < 1e-9
    mix.append(value)
assert tau / 3 < mix[1] < mix[0] < tau

# Capacitance nonlinearity; squaring removes it fully only when no
# edge region of filled traps is present, as assumed here


def full_capacitance(t):
    return C0 * np.sqrt(1 - u * np.exp(-t / tau))


root_bias = window_lifetime(full_capacitance, period) / tau - 1
root_formula = 1 / (tau * mean_rate([1, u / 4], [1 / tau, 2 / tau],
                                    period, 1)) - 1
# Tolerance: next order in the trap-to-donor ratio
assert abs(root_bias / root_formula - 1) < 0.03
square_tau = window_lifetime(lambda t: full_capacitance(t)**2, period)
assert abs(square_tau / tau - 1) < 1e-8

# Edge region where traps lie below the Fermi level and stay filled
edge = np.sqrt(2 * permittivity * (depth_eV - fermi_depth)
               / (qe * donors_cm3 * 1e6)) / width
edge_factor = (1 - edge)**2
# Widths in units of the trap-free width, at fixed voltage
width_filled = 1 / np.sqrt(1 - u)
width_empty = brentq(lambda w: (1 - u) * w**2 + u * (w - edge)**2 - 1,
                     0.5, 1.5)
edge_step = 1 / width_empty - 1 / width_filled
# Tolerance: next order in the trap-to-donor ratio
assert abs(edge_step / (u / 2 * edge_factor) - 1) < 0.05

# Phonon-assisted tunnelling, order estimate; field falls linearly
tunnel_time = hbar / (2 * kB * temperature)
field_exponent = ((qe * field)**2 * tunnel_time**3
                  / (3 * mass_tunnel * me * hbar))
position = (1 - edge) * (nodes + 1) / 2
trap_weight = weights * position
trap_weight = trap_weight / trap_weight.sum()
local_exponent = field_exponent * (1 - position)**2
local_rate = np.exp(local_exponent) / tau
field_bias = window_lifetime(
    lambda t: np.exp(-np.outer(t, local_rate)) @ trap_weight,
    period) / tau - 1
# Tolerance: second order in the small field exponent
assert abs(field_bias / -np.sum(trap_weight * local_exponent) - 1) < 0.1

neutral_donors = (2 * donors_cm3 * 1e6 / Nc
                  * np.exp(donor_depth_eV / kT_eV))

# White noise: formula against simulated transients, and best window


def noise_formula(x):
    r = 2 * np.pi / x
    a = 2 / x * (1 - np.exp(-x)) / (1 + r**2)
    return (noise_pF / abs(amplitude) * np.sqrt(2 / count)
            * np.sqrt(1 + r**2) / (r * a))


rng = np.random.default_rng(7)


def noise_simulated(x, trials=4000):
    clean = C0 + amplitude * np.exp(-np.arange(count) * x / count)
    noisy = clean + noise_pF * rng.standard_normal((trials, count))
    return np.std(sample_lifetime(noisy, x))


best = minimize_scalar(noise_formula, bounds=(1, 30), method="bounded")
best_x = best.x
simulated = [noise_simulated(f * best_x) for f in (0.5, 1.0, 2.0)]
for f, value in zip((0.5, 1.0, 2.0), simulated):
    # Tolerance: finite number of trials and finite sampling interval
    assert abs(value / noise_formula(f * best_x) - 1) < 0.07
assert simulated[1] < min(simulated[0], simulated[2])
noise_example = noise_simulated(period / tau)
assert abs(noise_example / noise_formula(period / tau) - 1) < 0.07


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Pt level below band edge (rough)", depth_eV, "eV")
show("Capture cross section (rough)", cross_cm2, "cm2")
show("Density-of-states mass (rough)", mass_dos, "m_e")
show("Thermal-velocity mass (rough)", mass_velocity, "m_e")
show("Tunnelling mass (rough)", mass_tunnel, "m_e")
show("Relative permittivity (rough)", permittivity / const.epsilon_0)
show("Donor density", donors_cm3, "cm^-3")
show("Pt trap density", traps_cm3, "cm^-3")
show("Total band bending voltage", voltage, "V")
show("Junction area", area_cm2, "cm2")
show("Thermal energy kT", kT_eV, "eV")
show("Thermal speed", thermal_speed(temperature) * 100, "cm/s", 4)
show("Band density Nc", Nc * 1e-6, "cm^-3", 4)
show("Emission rate", rate, "s^-1")
show("True lifetime", tau, "ms", 6)
show("Depletion width", width * 1e9, "nm", 4)
show("Baseline capacitance C0", C0, "pF")
show("Transient amplitude A", amplitude, "pF")
show("Window P", period, "ms")
show("Number of samples", count)
show("Sampled a1", a1, "pF")
show("Sampled b1", b1, "pF")
show("Sampled ratio b1/a1", ratio, "", 6)
show("Lifetime, simple ratio formula", tau_ratio, "ms", 6)
show("Lifetime, exact sampled formula", tau_found, "ms", 6)
show("Simple formula sampling bias", 100 * sampling_bias, "%", 3)
show("First-order sampling bias", 100 * sampling_formula, "%", 3)
for (A, B), value in zip(cases, case_lifetimes):
    print(f"A={A:.4f} pF, B={B:.3f} pF: tau={value:.6g} ms")
show("Recovered amplitude", A_found, "pF")
show("Recovered baseline", B_found, "pF")
show("Extra endpoint, B=0: tau", extra_lifetimes[0], "ms", 4)
show("Extra endpoint, B=C0: tau", extra_lifetimes[1], "ms", 4)
show("Worst relative error, window tests", worst_window, "", 2)
show("Worst relative error, sample tests", worst_sample, "", 2)
show("Two traps, harmonic 1: tau", mix[0], "ms", 4)
show("Two traps, harmonic 2: tau", mix[1], "ms", 4)
show("Bias, capacitance nonlinearity", 100 * root_bias, "%", 3)
show("Lifetime from squared capacitance", square_tau, "ms", 6)
show("Bias, field-assisted emission", 100 * field_bias, "%", 2)
show("Bias, 0.1 K higher temperature", 100 * temperature_bias, "%", 3)
show("Bias, 1 fF drift over window", 100 * drift_bias, "%", 3)
show("Noise per sample", noise_pF * 1000, "fF")
show("Lifetime noise, simulated", 100 * noise_example, "%", 2)
show("Lifetime noise, formula",
     100 * noise_formula(period / tau), "%", 2)
show("Example window P/tau", period / tau, "", 4)
show("Best window P/tau", best_x, "", 3)
show("Lifetime noise at best window", 100 * best.fun, "%", 2)
show("Filled edge / depletion width", edge, "", 3)
show("Amplitude factor from edge", edge_factor, "", 3)
show("Neutral donor fraction", 100 * neutral_donors, "%", 2)
show("Peak field", field * 1e-8, "MV/cm", 3)
show("Breakdown field (rough)", breakdown_MVcm, "MV/cm", 1)
assert field * 1e-8 < breakdown_MVcm
print("all assertions hold")
```

Output:

```
Temperature: 120 K
Pt level below band edge (rough): 0.23 eV
Capture cross section (rough): 5e-15 cm2
Density-of-states mass (rough): 1.08 m_e
Thermal-velocity mass (rough): 0.26 m_e
Tunnelling mass (rough): 0.19 m_e
Relative permittivity (rough): 11.7
Donor density: 1e+14 cm^-3
Pt trap density: 2e+12 cm^-3
Total band bending voltage: 5 V
Junction area: 0.02 cm2
Thermal energy kT: 0.010341 eV
Thermal speed: 1.449e+07 cm/s
Band density Nc: 7.125e+18 cm^-3
Emission rate: 113.02 s^-1
True lifetime: 8.84801 ms
Depletion width: 8041 nm
Baseline capacitance C0: 25.766 pF
Transient amplitude A: -0.25766 pF
Window P: 50 ms
Number of samples: 500
Sampled a1: -0.04115 pF
Sampled b1: -0.045181 pF
Sampled ratio b1/a1: 1.09795
Lifetime, simple ratio formula: 8.73718 ms
Lifetime, exact sampled formula: 8.84801 ms
Simple formula sampling bias: -1.25 %
First-order sampling bias: -1.26 %
A=-0.2577 pF, B=0.000 pF: tau=8.84801 ms
A=-2.5766 pF, B=25.766 pF: tau=8.84801 ms
A=0.2577 pF, B=103.065 pF: tau=8.84801 ms
Recovered amplitude: -0.25766 pF
Recovered baseline: 25.766 pF
Extra endpoint, B=0: tau: 8.736 ms
Extra endpoint, B=C0: tau: -5.807 ms
Worst relative error, window tests: 2e-10
Worst relative error, sample tests: 6.7e-11
Two traps, harmonic 1: tau: 8.162 ms
Two traps, harmonic 2: tau: 7.643 ms
Bias, capacitance nonlinearity: -0.216 %
Lifetime from squared capacitance: 8.84801 ms
Bias, field-assisted emission: -0.53 %
Bias, 0.1 K higher temperature: -2 %
Bias, 1 fF drift over window: 0.705 %
Noise per sample: 1 fF
Lifetime noise, simulated: 0.21 %
Lifetime noise, formula: 0.21 %
Example window P/tau: 5.651
Best window P/tau: 4.6
Lifetime noise at best window: 0.2 %
Filled edge / depletion width: 0.151
Amplitude factor from edge: 0.72
Neutral donor fraction: 0.22 %
Peak field: 0.0124 MV/cm
Breakdown field (rough): 0.2 MV/cm
all assertions hold
```
